# Quasi-static multiple trapping in a mesoporous SnO2 film

## 1. Statement and conventions

Electrons in the film are either free (conduction band, density $n_c$) or trapped (localised gap states, density $n_t$). Free electrons diffuse and recombine. Trapped electrons do neither. Define

$$r\equiv\frac{dn_t}{dn_c},$$

taken along states in which traps and band are in mutual equilibrium.

**Result.** For small, slow perturbations of a uniform state,

$$D_n=\frac{D_0}{1+r},\qquad \tau_n=\tau_0(1+r),\qquad L_n=\sqrt{D_n\tau_n}=\sqrt{D_0\tau_0}.$$

For an exponential trap tail of characteristic temperature $T_0$, with $a=T/T_0$, $0<a<1$ and $r\gg1$,

$$D_n\propto n_c^{\,1-a},\qquad \tau_n\propto n_c^{\,a-1},\qquad C_\mu\propto e^{a\,qV/kT}.$$

**Conventions.**

- Densities, $D_0$ and $\tau_0$ refer to the film as an effective medium, pores included. The coordinate $x$ runs along the film normal.
- $q>0$ is the elementary charge. Electron energies increase upwards.
- The band edge $E_c$ is fixed, and there is no macroscopic electric field.
- The free electrons are non-degenerate: $n_c=N_c\,e^{(E_F-E_c)/kT}$, with $E_F$ the electron quasi-Fermi level.
- The dark equilibrium state has $E_F=E_{F0}$ and $n_c=n_0$. The voltage is $V=(E_F-E_{F0})/q$, so $n_c=n_0e^{qV/kT}$.
- Recombination is linear in the free density: $U=(n_c-n_0)/\tau_0$.
- $C_\mu=q^2\,dn/dE_F$ is the chemical capacitance per film volume, with $n=n_c+n_t$.
- The base state is uniform: open circuit, reflecting boundaries, uniform generation $G$. A bar marks base values, so $\bar n_c=n_0+G\tau_0$.

**Trap tail.**

$$g(E)=\frac{N_t}{kT_0}\,e^{(E-E_c)/kT_0}.$$

$N_t$ is the number of tail states below $E_c$ per film volume. Energy integrals are extended to $\pm\infty$. Section 5 bounds the added parts.

## 2. Route A: trapping kinetics

**Step 1: rate equations.** Trap level $j$ has density $N_j$, energy $E_j$, occupancy $f_j$ and capture coefficient $\beta_j$. Capture needs a free electron and an empty trap. Emission needs a filled trap:

$$\frac{\partial f_j}{\partial t}=\beta_j\left[n_c(1-f_j)-n_j f_j\right],\qquad n_j=N_c\,e^{(E_j-E_c)/kT}.$$

The emission factor $n_j$ follows from detailed balance: at equilibrium the bracket must vanish for the Fermi occupancy, for which $f_j/(1-f_j)=e^{(E_F-E_j)/kT}=n_c/n_j$. Trap degeneracy factors are set to 1.

Free electrons obey

$$\frac{\partial n_c}{\partial t}=D_0\frac{\partial^2n_c}{\partial x^2}+G-\frac{n_c-n_0}{\tau_0}-\sum_jN_j\frac{\partial f_j}{\partial t}.$$

**Step 2: base state.** Setting $\partial f_j/\partial t=0$ gives

$$\bar f_j=\frac{\bar n_c}{\bar n_c+n_j},\qquad \frac{\partial\bar f_j}{\partial\bar n_c}=\frac{n_j}{(\bar n_c+n_j)^2}.$$

**Step 3: linearise.** Let $\delta n_c=u(x)e^{st}$, $\delta f_j=\varphi_j(x)e^{st}$ and $\delta G=\gamma(x)e^{st}$. Here $s=i\omega$ describes modulation and negative real $s$ describes decay. To first order

$$s\varphi_j=\beta_j\left[(1-\bar f_j)u-(\bar n_c+n_j)\varphi_j\right].$$

Since $1-\bar f_j=n_j/(\bar n_c+n_j)$, this gives

$$\varphi_j=\frac{\partial\bar f_j}{\partial\bar n_c}\,\frac{u}{1+s/\nu_j},\qquad \nu_j=\beta_j(\bar n_c+n_j).$$

Insert this into the free-electron equation:

$$s\left[1+\sum_j\frac{N_j\,\partial\bar f_j/\partial\bar n_c}{1+s/\nu_j}\right]u=D_0u''-\frac{u}{\tau_0}+\gamma.$$

**Step 4: quasi-static limit.** Let $|s|\ll\nu_j$ for every level. Because $\nu_j>\beta_j\bar n_c$, it suffices that $|s|\ll\beta_j\bar n_c$. The sum then becomes $\sum_jN_j\,\partial\bar f_j/\partial\bar n_c=r$.

Write the equation for the total perturbation $p=(1+r)u$, in which $r$ is constant because the base state is uniform:

$$s\,p=\frac{D_0}{1+r}\,p''-\frac{p}{\tau_0(1+r)}+\gamma.$$

The coefficients are $D_n$ and $1/\tau_n$. A mode $\cos(\kappa x)$ without source decays at the rate $D_n\kappa^2+1/\tau_n$.

**Step 5: diffusion length.** At $s=0$ without source, $D_0u''=u/\tau_0$. The solution decaying towards positive $x$ is $u\propto e^{-x/L_n}$ with $L_n=\sqrt{D_0\tau_0}$.

The trap term vanishes in any steady state, because $\partial f_j/\partial t=0$ there. With constant $D_0$ and $\tau_0$, this length therefore also governs steady profiles of large amplitude.

**Step 6: exponential tail.** Replace the sum over levels by an integral:

$$r=\int_{-\infty}^{\infty}g(E)\,\frac{n_1(E)}{[n_c+n_1(E)]^2}\,dE,\qquad n_1(E)=N_c\,e^{(E-E_c)/kT}.$$

Substitute $z=n_1/n_c$. Then $dE=kT\,dz/z$ and $e^{(E-E_c)/kT_0}=(z\,n_c/N_c)^a$, so

$$r=a\,\frac{N_t}{n_c}\left(\frac{n_c}{N_c}\right)^{a}\int_0^\infty\frac{z^a}{(1+z)^2}\,dz.$$

The integral is a beta function:

$$\Lambda\equiv B(1+a,1-a)=\Gamma(1+a)\Gamma(1-a)=\frac{\pi a}{\sin\pi a}.$$

Hence

$$r=a\Lambda\,\frac{N_t}{N_c}\left(\frac{n_c}{N_c}\right)^{a-1}.$$

**Step 7: exponents.** Since $d\ln r/d\ln n_c=a-1$,

$$\frac{d\ln D_n}{d\ln n_c}=(1-a)\frac{r}{1+r}=-\frac{d\ln\tau_n}{d\ln n_c}.$$

For $r\gg1$ the exponents are $1-a$ for $D_n$ and $a-1$ for $\tau_n$.

**Step 8: capacitance.** With $dn_c/dE_F=n_c/kT$,

$$C_\mu=\frac{q^2n_c}{kT}(1+r).$$

For $r\gg1$ this scales as $n_c\,n_c^{a-1}=n_c^a$. Since $n_c=n_0e^{qV/kT}$, $C_\mu\propto e^{a\,qV/kT}=e^{qV/kT_0}$.

## 3. Route B: free energy and Fermi level

No capture or emission rate appears here. The local state is fixed by the total density $n$ and the temperature.

**Step 1: one Fermi level.** Band and traps exchange electrons until the free energy is minimal at given $n$. The free-energy density is

$$\mathcal F=n_c\left[E_c+kT\left(\ln\frac{n_c}{N_c}-1\right)\right]+\sum_jN_j\left\{E_jf_j+kT\left[f_j\ln f_j+(1-f_j)\ln(1-f_j)\right]\right\}.$$

Minimising with a Lagrange multiplier $E_F$ for $n=n_c+\sum_jN_jf_j$ gives

$$E_c+kT\ln\frac{n_c}{N_c}=E_F,\qquad E_j+kT\ln\frac{f_j}{1-f_j}=E_F.$$

The first condition is the non-degenerate band law. The second is the Fermi function. All local densities are now functions of $E_F$.

**Step 2: storage.** Differentiation gives $dn_c/dE_F=n_c/kT$ and $df_j/dE_F=f_j(1-f_j)/kT$. Thus

$$C_\mu=\frac{q^2}{kT}\left[n_c+\sum_jN_jf_j(1-f_j)\right]=\frac{q^2n_c}{kT}(1+r),$$

because $dn_t/dE_F=r\,dn_c/dE_F$.

**Step 3: transport.** The band carries the current, with conductivity $\sigma=q\mu_0n_c$. The Einstein relation $\mu_0=qD_0/kT$ gives

$$\sigma=\frac{q^2D_0n_c}{kT}.$$

The electron number flux is $J=-(\sigma/q^2)\,\partial E_F/\partial x$.

**Step 4: loss.** The recombination conductance per volume is

$$g_r=q^2\frac{dU}{dE_F}=\frac{q^2n_c}{kT\,\tau_0}.$$

**Step 5: balance.** Number conservation reads $\partial n/\partial t=-\partial J/\partial x+G-U$. Perturb the uniform state by $\delta E_F=q\,v(x,t)$ at fixed $G$, multiply by $q$ and keep first order:

$$C_\mu\frac{\partial v}{\partial t}=\sigma\frac{\partial^2v}{\partial x^2}-g_rv.$$

This is a ladder with series conductivity $\sigma$, shunt capacitance $C_\mu$ and shunt conductance $g_r$. Its coefficients are

$$D_n=\frac{\sigma}{C_\mu}=\frac{D_0}{1+r},\qquad \tau_n=\frac{C_\mu}{g_r}=\tau_0(1+r),\qquad L_n=\sqrt{\frac{\sigma}{g_r}}=\sqrt{D_0\tau_0}.$$

Traps enter through the capacitance, and the capacitance cancels from $L_n$.

**Step 6: exponential tail by translation.** The trapped density is $n_t(E_F)=\int g(E)f(E-E_F)\,dE$. Raise $E_F$ by $\Delta$ and shift the integration variable by $\Delta$. The Fermi function is unchanged, and $g$ gains the factor $e^{\Delta/kT_0}$:

$$n_t(E_F+\Delta)=e^{\Delta/kT_0}\,n_t(E_F).$$

Hence $n_t=K\,e^{(E_F-E_c)/kT_0}$ with constant $K$, and the trap capacitance is

$$C_t=q^2\frac{dn_t}{dE_F}=\frac{q^2n_t}{kT_0}\propto e^{qV/kT_0}=e^{a\,qV/kT}.$$

For $r\gg1$, $C_\mu\simeq C_t\propto n_c^a$. Both $\sigma$ and $g_r$ are proportional to $n_c$. Therefore $D_n=\sigma/C_\mu\propto n_c^{1-a}$ and $\tau_n=C_\mu/g_r\propto n_c^{a-1}$.

**Step 7: prefactor by residues.** With $w=(E-E_F)/kT$,

$$K=aN_tI,\qquad I=\int_{-\infty}^{\infty}\frac{e^{aw}}{1+e^w}\,dw.$$

Integrate around the rectangle with corners $\pm R$ and $\pm R+2\pi i$. The vertical sides vanish as $R\to\infty$ for $0<a<1$. The upper side repeats the lower one with the factor $-e^{2\pi ia}$. The enclosed pole $w=i\pi$ has residue $-e^{i\pi a}$. So

$$I\left(1-e^{2\pi ia}\right)=-2\pi i\,e^{i\pi a}\quad\Rightarrow\quad I=\frac{\pi}{\sin\pi a}.$$

Thus $K=\Lambda N_t$. The ratio of trap to band capacitance is

$$r=\frac{C_t}{q^2n_c/kT}=a\Lambda\,\frac{N_t}{N_c}\left(\frac{n_c}{N_c}\right)^{a-1},$$

in agreement with Route A.

## 4. What each route assumes

**Shared premises.** Both routes use a fixed band edge, no macroscopic field, non-degenerate free electrons, constant $D_0$, immobile trapped electrons, a uniform base state and small perturbations. The expression for $\tau_n$ also needs linear recombination from the band.

| Point | Route A | Route B |
|---|---|---|
| Trap equilibrium | limit of rate equations | imposed at the start |
| Trap physics | capture coefficients, detailed balance | energies and free energy |
| Transport | Fick's law for $n_c$ | conductivity and Einstein relation |
| Speed condition | derived: $\lvert s\rvert\ll\nu_j$ | not obtainable, as no capture or emission rates appear |
| Tail | beta function | translation and residues |

**Faster signals.** Route A keeps the factors $1/(1+s/\nu_j)$. At $s=i\omega$ the factor of level $j$ has the magnitude $1/\sqrt{1+\omega^2/\nu_j^2}$.

**Other recombination laws.** Route B needs a new $g_r$.

- *Nonlinear loss from the band.* Let $U=k_r(n_c^m-n_0^m)$ with constant $k_r$ and $m>0$. Then $g_r=q^2k_rm\,n_c^m/kT$ and

$$L_n^2=\frac{D_0\,n_c^{1-m}}{m\,k_r}.$$

The length contains no $r$, but for $m\neq1$ it depends on $n_c$.

- *Added loss from traps.* Let trapped electrons also recombine, at the rate $(n_t-n_{t0})/\tau_t$, where $n_{t0}$ is the dark value, while the common Fermi level persists. Then

$$L_n^2=\frac{D_0}{1/\tau_0+r/\tau_t}.$$

The length now depends on the traps. Its trap independence thus requires that the loss conductance, like the conductivity, contain no trap term.

## 5. A model film

Take $T=$ 300 K. The following parameters are assumed, so the results belong to the model:

- tail temperature $T_0=$ 800 K, hence $a=$ 0.375;
- $N_c=$ 10¹⁹ cm⁻³ and $N_t=$ 5 × 10¹⁹ cm⁻³;
- $D_0=$ 0.4 cm²/s and $\tau_0=$ 10⁻⁵ s;
- one capture coefficient $\beta=$ 10⁻⁹ cm³/s for all traps.

| $E_c-E_F$ (eV) | $n_c$ (cm⁻³) | $r$ | $D_n$ (cm²/s) | $\tau_n$ (ms) | $L_n$ (µm) | $C_\mu$ (F/cm³) |
|---|---|---|---|---|---|---|
| 0.4 | 1.91 × 10¹² | 3.79 × 10⁴ | 1.06 × 10⁻⁵ | 379 | 20.0 | 0.448 |
| 0.3 | 9.12 × 10¹³ | 3380 | 1.18 × 10⁻⁴ | 33.8 | 20.0 | 1.91 |
| 0.2 | 4.37 × 10¹⁵ | 301 | 0.00132 | 3.02 | 20.0 | 8.17 |

**Reading the table.** As $E_F$ rises, $D_n$ grows and $\tau_n$ falls by the same factor, so $L_n$ stays put. The first two rows give a logarithmic slope of $D_n$ against $n_c$ of 0.625, compared with $1-a=$ 0.625. Between them $C_\mu$ grows by a factor 4.27, compared with 4.27 from $e^{\Delta E_F/kT_0}$.

**Speed condition.** For uniform decay, $|s|=1/\tau_n$. The ratio $\beta n_c/|s|=\beta n_c\tau_n$ is smallest in the first row, where it equals 722. The quasi-static condition is met in all three rows.

**Upper end of the tail.** States above $E_c$ were added by extending the integral. There $n_1/(n_c+n_1)^2<1/n_1$, so their share of $r$ is less than

$$\int_{E_c}^{\infty}\frac{g(E)}{n_1(E)}\,dE=\frac{N_t}{N_c}\,\frac{a}{1-a}.$$

This is 3.00, or 1.0 % of $r$ in the last row, where $r$ is smallest.

**Lower end of the tail.** The nanocrystals are given the rutile SnO2 band gap $E_g=$ 3.73 eV (compiled value listed by Miglio 2020). States deeper than $E_g$ below $E_c$ number $N_te^{-E_g/kT_0}$. Since $n_1/(n_c+n_1)^2\le1/(4n_c)$, their share of $r$ is at most

$$\frac{N_t}{4n_c}\,e^{-E_g/kT_0},$$

which is 2.1 × 10⁻¹⁷ in the first row, where $n_c$ is smallest.